**Angular signature of an out-of-plane damping-like torque in spin-torque resonance**

The antisymmetric resonance amplitude is A(φ) = K[b_z sin 2φ − b_F sin 2φ cos φ], with K = (I ΔR/2)√(1+B_m/B_0)/[α(2B_0+B_m)]. Here φ is the in-plane field angle from the current, b_z the damping-like torque with out-of-plane spin polarization, b_F the oscillating field along y, I the peak current, ΔR the magnetoresistance, α the damping, B_0 the resonance field and B_m the effective magnetization times μ0. The program integrates the full nonlinear equation of motion, averages the voltage from its definition, and asserts that the fitted line and angle coefficients agree with the formulas within 1 %. A separate numerical linearization is used to assert the effect of single torques and of a phase error, and the absence of a sin 2φ term from conventional torques with in-plane anisotropy; a tensor average asserts the symmetry rule. For rough Permalloy/WTe2 parameters the sin 2φ and sin 2φ cos φ coefficients are 1.32 µV and 8.83 µV. The program's B_0 formula marks the zero of the real part of the response denominator, which includes a factor 1+α²; the fitted line centre lies 0.009 mT lower, at the Kittel field. The output also sizes finite drive, anisotropy, phase error, spin pumping, Joule heating and thermal agitation. Its anisotropy figures are changes of coefficients fitted over all twelve angles together; at single angles of this set, the same 10 mT anisotropy changes the half sum of A at φ and φ + 180° by up to about 9 % and the half difference by up to about 17 %.

## Program and output

```python
"""
Result under test: in spin-torque ferromagnetic resonance read out by anisotropic
magnetoresistance, the antisymmetric line amplitude versus in-plane field angle phi is
    A(phi) = K * (b_z sin(2 phi) - b_F sin(2 phi) cos(phi)),
    K = (I dR / 2) sqrt(1 + Bm/B0) / (alpha (2 B0 + Bm)).
Symbols: current I cos(omega t) along x, film normal z, resistance R0 + dR m_x^2,
Bm = mu0 times effective magnetization, B0 = resonance field, alpha = damping,
b_y, b_z = damping-like torque amplitudes (spin polarization y, z) as fields in tesla,
b_F, b_P = oscillating field-like amplitudes along y and z in tesla.
Antisymmetric line: x/(1+x^2), symmetric line: 1/(1+x^2), x = (B-B0)/half width.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import least_squares

# ---- rough typical inputs: Permalloy on WTe2, current normal to the mirror plane ----
frequency, g_factor, alpha = 9e9, 2.1, 0.010
Bm, Ms, thickness = 0.80, 7.0e5, 6e-9
length, width_bar = 10e-6, 5e-6
current, R0, dR, fraction = 2e-3, 120.0, 0.6, 0.20
cond_y, cond_z = 8e3, 4e3            # torque conductivities, (hbar/2e) S/m

mu_B = sc.physical_constants["Bohr magneton"][0]
gamma = g_factor * mu_B / sc.hbar
omega = 2 * np.pi * frequency
e_field = current * R0 / length
per_cond = sc.hbar / (2 * sc.e) * e_field / (Ms * thickness)
b_y, b_z = cond_y * per_cond, cond_z * per_cond
b_F = -sc.mu_0 * fraction * current / (2 * width_bar)   # sheet current below film

# ---- derived formulas ----
B0 = -Bm / 2 + np.sqrt(Bm**2 / 4 + (omega / gamma)**2 * (1 + alpha**2))
half_width = alpha * omega / gamma
sym_scale = current * dR / 2 / (alpha * (2 * B0 + Bm))
K = sym_scale * np.sqrt(1 + Bm / B0)


def exact_linear_voltage(B, phi, by, bz, bF, bP):
    t2 = gamma * (by * np.cos(phi) + bP)
    t3 = gamma * (bz - bF * np.cos(phi))
    w1, w2 = gamma * B, gamma * (B + Bm)
    P = w1 * w2 - omega**2 * (1 + alpha**2)
    Q = omega * alpha * (w1 + w2)
    re_u = (omega * (t2 - alpha * t3) * Q - w2 * t3 * P) / (P**2 + Q**2)
    return -current * dR / 2 * np.sin(2 * phi) * re_u


# ---- full vector equation of motion, arrays of shape (3, N) ----
def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def llg(m, drive, field, fl, dl, aniso=0.0):
    """fl: oscillating field vector, dl: damping-like polarization vector,
    aniso: uniaxial in-plane anisotropy field, easy axis y."""
    total = field + drive * (fl + cross(m, dl))
    total[2] -= Bm * m[2]
    total[1] += aniso * m[1]
    x = -gamma * cross(m, total)
    return (x + alpha * cross(m, x)) / (1 + alpha**2)


def vec(y, z):
    return np.array([[0.0], [y], [z]])


angles = np.radians(15 + 30 * np.arange(12))
offsets = np.linspace(-5, 5, 17) * half_width


def in_plane(grid):
    c, s = np.cos(angles)[:, None], np.sin(angles)[:, None]
    return np.array([grid * c, grid * s, 0 * grid]).reshape(3, -1)


def response(field, fl, dl, aniso=0.0):
    """Equilibrium and complex linear response from a numerical Jacobian."""
    m = field / np.linalg.norm(field, axis=0)
    for _ in range(400):
        h = field + Bm * m
        h[2] -= Bm * m[2]
        h[1] += aniso * m[1]
        m = h / np.linalg.norm(h, axis=0)
    jac = np.zeros((m.shape[1], 3, 3))
    step = 1e-4
    for k in range(3):
        d = np.zeros((3, 1))
        d[k] = step
        jac[:, :, k] = ((llg(m + d, 0.0, field, fl, dl, aniso)
                         - llg(m - d, 0.0, field, fl, dl, aniso)) / (2 * step)).T
    force = (llg(m, 1.0, field, fl, dl, aniso)
             - llg(m, -1.0, field, fl, dl, aniso)) / 2
    delta = np.linalg.solve(1j * omega * np.eye(3) - jac, force.T[:, :, None])
    return m, delta[:, :, 0].T


def fit_line(field, volts, centre):
    """Symmetric and antisymmetric amplitudes with free centre, width, offset."""
    f, scale = field * 1e3, np.max(np.abs(volts))
    y = volts / scale

    def design(p):
        x = (f - p[0]) / p[1]
        return np.column_stack([1 / (1 + x**2), x / (1 + x**2), np.ones_like(x)])

    def residual(p):
        M = design(p)
        return M @ np.linalg.lstsq(M, y, rcond=None)[0] - y

    p = least_squares(residual, [centre * 1e3, half_width * 1e3],
                      xtol=1e-11, ftol=1e-13, gtol=1e-13).x
    coef = np.linalg.lstsq(design(p), y, rcond=None)[0] * scale
    return coef[0], coef[1], p[0] * 1e-3, p[1] * 1e-3


def harmonics(amplitude):
    """Coefficients of sin(2phi)cos(phi) and sin(2phi)."""
    s2 = np.sin(2 * angles)
    M = np.column_stack([s2 * np.cos(angles), s2])
    return np.linalg.lstsq(M, amplitude, rcond=None)[0]


def analyse(fl, dl, aniso=0.0, lead=0.0):
    """Angle coefficients of S and A; torque leads the current by 'lead'."""
    coarse = np.arange(0.07, 0.15, 0.001)
    grid = coarse[None, :] + 0 * angles[:, None]
    _, d = response(in_plane(grid), fl, dl, aniso)
    size = np.linalg.norm(d, axis=0).reshape(grid.shape)
    centre = coarse[np.argmax(size, axis=1)]
    grid = centre[:, None] + offsets
    m, d = response(in_plane(grid), fl, dl, aniso)
    v = current * dR * m[0] * np.real(d[0] * np.exp(1j * lead))
    v = v.reshape(grid.shape)
    fits = np.array([fit_line(grid[i], v[i], centre[i]) for i in range(len(angles))])
    return harmonics(fits[:, 0]), harmonics(fits[:, 1])


# ---- test: exact linear formula against the numerical linearization ----
grid = B0 + offsets[None, :] + 0 * angles[:, None]
fields = in_plane(grid)
b_P_test = b_z
m_eq, delta = response(fields, vec(b_F, b_P_test), vec(b_y, b_z))
v_num = (current * dR * m_eq[0] * delta[0].real).reshape(grid.shape)
v_formula = exact_linear_voltage(grid, angles[:, None], b_y, b_z, b_F, b_P_test)
linear_error = np.max(np.abs(v_num - v_formula)) / np.max(np.abs(v_formula))
assert linear_error < 1e-5

# ---- test: nonlinear time integration, weak drive (0.1) and full drive (1) ----
n = fields.shape[1]
strength = np.concatenate([np.full(n, 0.1), np.full(n, 1.0)])
field2 = np.hstack([fields, fields])
fl2, dl2 = vec(b_F, 0) * strength, vec(b_y, b_z) * strength
m = field2 / np.linalg.norm(field2, axis=0)
per_period, periods = 48, 160
dt = 1 / frequency / per_period
cosines = np.cos(np.pi * np.arange(2 * per_period) / per_period)
average = np.zeros(2 * n)
for step in range(per_period * periods):
    j = 2 * (step % per_period)
    c0, c1, c2 = cosines[j], cosines[j + 1], cosines[(j + 2) % (2 * per_period)]
    if step >= per_period * (periods - 1):
        average += current * c0 * (R0 + dR * m[0]**2) / per_period
    k1 = llg(m, c0, field2, fl2, dl2)
    k2 = llg(m + dt / 2 * k1, c1, field2, fl2, dl2)
    k3 = llg(m + dt / 2 * k2, c1, field2, fl2, dl2)
    k4 = llg(m + dt * k3, c2, field2, fl2, dl2)
    m = m + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
volts = (average / strength).reshape(2, len(angles), len(offsets))
v_formula = exact_linear_voltage(grid, angles[:, None], b_y, b_z, b_F, 0.0)
time_error = np.max(np.abs(volts[0] - v_formula)) / np.max(np.abs(v_formula))
assert time_error < 3e-3             # time-step phase error and residual nonlinearity

weak, full = [np.array([fit_line(grid[i], v[i], B0) for i in range(len(angles))])
              for v in volts]
A_weak, A_full = harmonics(weak[:, 1]), harmonics(full[:, 1])
assert abs(A_weak[1] / (K * b_z) - 1) < 0.01
assert abs(A_weak[0] / (-K * b_F) - 1) < 0.01
assert abs(weak[1, 2] - B0) < 0.02 * half_width
assert abs(weak[1, 3] / half_width - 1) < 0.01
two_term = K * np.sin(2 * angles) * (b_z - b_F * np.cos(angles))
assert np.max(np.abs(weak[:, 1] - two_term)) < 0.01 * np.max(np.abs(two_term))

# ---- tests: each torque alone ----
S_all, A_all = analyse(vec(b_F, 0), vec(b_y, b_z))
_, A_only_z = analyse(vec(0, 0), vec(0, b_z))
assert abs(A_only_z[1] / (K * b_z) - 1) < 0.01
assert abs(A_only_z[0]) < 1e-3 * abs(A_only_z[1])
S_only_y, A_only_y = analyse(vec(0, 0), vec(b_y, 0))
assert abs(S_only_y[0] / (-sym_scale * b_y) - 1) < 0.01
assert abs(A_only_y[0]) < 0.02 * abs(S_only_y[0])
S_only_P, A_only_P = analyse(vec(0, b_z), vec(0, 0))
assert abs(S_only_P[1] / (-sym_scale * b_z) - 1) < 0.01
assert abs(A_only_P[1]) < 0.02 * abs(S_only_P[1])

# ---- tests: phase error and in-plane anisotropy ----
lead, aniso = np.radians(10), 0.010
_, A_fake = analyse(vec(0, b_z), vec(0, 0), lead=lead)
fake_bz = A_fake[1] / K
fake_formula = b_z * np.sin(lead) * omega / (gamma * (B0 + Bm))
assert abs(fake_bz / fake_formula - 1) < 0.03
_, A_conv = analyse(vec(b_F, 0), vec(b_y, 0), aniso=aniso, lead=lead)
assert abs(A_conv[1]) < 1e-3 * K * b_z
_, A_aniso = analyse(vec(b_F, 0), vec(b_y, b_z), aniso=aniso)


# ---- test: which symmetry operations allow z polarization for current along x ----
def averaged_element(op):
    tensor = np.random.default_rng(1).normal(size=(3, 3))
    mean = (tensor + np.linalg.det(op) * op @ tensor @ op.T) / 2
    return mean[2, 0] / tensor[2, 0]


allowed_normal_x = averaged_element(np.diag([-1.0, 1, 1]))
allowed_normal_y = averaged_element(np.diag([1.0, -1, 1]))
allowed_twofold = averaged_element(np.diag([-1.0, -1, 1]))
assert abs(allowed_normal_x - 1) < 1e-12
assert abs(allowed_normal_y) < 1e-12 and abs(allowed_twofold) < 1e-12

# ---- sizes of neglected effects ----
m_eq, delta = response(fields, vec(b_F, 0), vec(b_y, b_z))
rate = np.sum(m_eq * np.real(cross(delta.conj(), 1j * omega * delta)) / 2, axis=0)
rate45 = rate.reshape(grid.shape)[1]
mixing, hall_length = 2e19, 0.05e-9   # rough: m^-2, spin Hall angle times length
pump = (R0 * width_bar * hall_length * (2 * sc.e / sc.hbar)
        * sc.hbar / (4 * np.pi) * mixing * rate45 * np.sin(angles[1]))
pump_S, pump_A, _, _ = fit_line(grid[1], pump, B0)
assert abs(pump_A) < 0.05 * abs(pump_S)
in_plane_angle = np.sqrt(np.abs(delta[0])**2 + np.abs(delta[1])**2)
peak_angle = np.degrees(np.max(in_plane_angle.reshape(grid.shape)[1]))
oxide, k_oxide = 300e-9, 1.4          # rough: m, W/(m K)
heating = current**2 * R0 / 2 / (length * width_bar) * oxide / k_oxide
volume = length * width_bar * thickness
thermal = np.degrees(np.sqrt(sc.k * 300 / (Ms * volume * B0)))

uV, mT = 1e6, 1e3
print(f"frequency {frequency/1e9:.1f} GHz; g factor {g_factor:.2f}; damping {alpha:.3f}")
print(f"mu0 Meff {Bm*mT:.0f} mT; Ms {Ms/1e3:.0f} kA/m; film thickness {thickness*1e9:.0f} nm")
print(f"bar length {length*1e6:.0f} um; bar width {width_bar*1e6:.0f} um")
print(f"peak current {current*1e3:.1f} mA; share in WTe2 {fraction:.2f}")
print(f"R0 {R0:.0f} ohm; dR {dR:.2f} ohm; I*dR/2 {current*dR/2*uV:.0f} uV")
print(f"torque conductivities y, z: {cond_y:.0f}, {cond_z:.0f} (hbar/2e) S/m")
print(f"electric field amplitude {e_field/1e3:.1f} kV/m")
print(f"gamma/(2 pi) {gamma/2/np.pi/1e9:.3f} GHz/T; omega/gamma {omega/gamma*mT:.2f} mT")
print(f"b_y {b_y*mT:.5f} mT; b_z {b_z*mT:.5f} mT; b_F {b_F*mT:.5f} mT")
print(f"resonance field B0: formula {B0*mT:.3f} mT, time integration {weak[1,2]*mT:.3f} mT")
print(f"half width: formula {half_width*mT:.3f} mT, time integration {weak[1,3]*mT:.3f} mT")
print(f"sqrt(1+Bm/B0) {np.sqrt(1+Bm/B0):.4f}; alpha(2B0+Bm) {alpha*(2*B0+Bm)*mT:.3f} mT")
print(f"K {K*uV/mT:.2f} uV/mT")
print(f"A coefficient of sin2phi: formula {K*b_z*uV:.4f} uV, integration {A_weak[1]*uV:.4f} uV")
print(f"A coefficient of sin2phi cosphi: formula {-K*b_F*uV:.4f} uV, integration {A_weak[0]*uV:.4f} uV")
print(f"ratio of A coefficients {A_weak[1]/A_weak[0]:.4f}; -b_z/b_F {-b_z/b_F:.4f}")
print(f"A at 45 deg: formula {two_term[1]*uV:.4f} uV, integration {weak[1,1]*uV:.4f} uV")
print(f"A at 225 deg: formula {two_term[7]*uV:.4f} uV, integration {weak[7,1]*uV:.4f} uV")
print(f"half sum of A at 45 and 225 deg, integration {(weak[1,1]+weak[7,1])/2*uV:.4f} uV")
print(f"S coefficient of sin2phi cosphi: formula {-sym_scale*b_y*uV:.4f} uV")
print(f"  same, fitted: b_y alone {S_only_y[0]*uV:.4f} uV, all torques {S_all[0]*uV:.4f} uV")
print(f"S coefficient of sin2phi, all torques {S_all[1]*uV:.4f} uV")
print(f"largest relative error, linear formula vs numerical Jacobian {linear_error:.1e}")
print(f"largest relative error, linear formula vs time integration {time_error:.1e}")
print(f"b_z alone: A coefficient of sin2phi {A_only_z[1]*uV:.4f} uV")
print(f"b_P = {b_z*mT:.5f} mT alone: S of sin2phi {S_only_P[1]*uV:.4f} uV, A {A_only_P[1]*uV:.5f} uV")
print(f"b_P with {np.degrees(lead):.0f} deg lead: apparent b_z {fake_bz*mT:.6f} mT, formula {fake_formula*mT:.6f} mT")
print(f"  apparent b_z as share of true b_z {100*fake_bz/b_z:.2f} %")
print(f"b_z = 0, anisotropy and lead present: A of sin2phi {A_conv[1]*uV:.1e} uV")
print(f"anisotropy field {aniso*mT:.0f} mT: change of sin2phi term {100*(A_aniso[1]/A_all[1]-1):.2f} %")
print(f"anisotropy field {aniso*mT:.0f} mT: change of sin2phi cosphi term {100*(A_aniso[0]/A_all[0]-1):.2f} %")
print(f"full drive: change of sin2phi term {100*(A_full[1]/A_weak[1]-1):.2f} %")
print(f"full drive: change of sin2phi cosphi term {100*(A_full[0]/A_weak[0]-1):.2f} %")
print(f"peak in-plane precession angle at 45 deg {peak_angle:.3f} deg")
print(f"spin mixing conductance {mixing:.1e} m^-2; Hall angle times length {hall_length*1e9:.2f} nm")
print(f"spin-pumping voltage at 45 deg: S {abs(pump_S)*uV:.4f} uV, A {abs(pump_A)*uV:.5f} uV")
print(f"oxide {oxide*1e9:.0f} nm, {k_oxide:.1f} W/(m K): Joule heating {heating:.2f} K")
print(f"thermal rms in-plane angle of uniform mode at 300 K {thermal:.4f} deg")
print(f"z torque kept by mirror normal to x: {allowed_normal_x:.0f}; normal to y: {abs(allowed_normal_y):.0f}; twofold z: {abs(allowed_twofold):.0f}")
print("all tests passed")
```

Output:

```
frequency 9.0 GHz; g factor 2.10; damping 0.010
mu0 Meff 800 mT; Ms 700 kA/m; film thickness 6 nm
bar length 10 um; bar width 5 um
peak current 2.0 mA; share in WTe2 0.20
R0 120 ohm; dR 0.60 ohm; I*dR/2 600 uV
torque conductivities y, z: 8000, 4000 (hbar/2e) S/m
electric field amplitude 24.0 kV/m
gamma/(2 pi) 29.392 GHz/T; omega/gamma 306.20 mT
b_y 0.01504 mT; b_z 0.00752 mT; b_F -0.05027 mT
resonance field B0: formula 103.757 mT, time integration 103.748 mT
half width: formula 3.062 mT, time integration 3.062 mT
sqrt(1+Bm/B0) 2.9513; alpha(2B0+Bm) 10.075 mT
K 175.76 uV/mT
A coefficient of sin2phi: formula 1.3221 uV, integration 1.3222 uV
A coefficient of sin2phi cosphi: formula 8.8346 uV, integration 8.8350 uV
ratio of A coefficients 0.1497; -b_z/b_F 0.1497
A at 45 deg: formula 7.5692 uV, integration 7.5695 uV
A at 225 deg: formula -4.9249 uV, integration -4.9251 uV
half sum of A at 45 and 225 deg, integration 1.3222 uV
S coefficient of sin2phi cosphi: formula -0.8960 uV
  same, fitted: b_y alone -0.8960 uV, all torques -0.8960 uV
S coefficient of sin2phi, all torques 0.0000 uV
largest relative error, linear formula vs numerical Jacobian 2.5e-11
largest relative error, linear formula vs time integration 3.0e-04
b_z alone: A coefficient of sin2phi 1.3222 uV
b_P = 0.00752 mT alone: S of sin2phi -0.4480 uV, A -0.00000 uV
b_P with 10 deg lead: apparent b_z 0.000443 mT, formula 0.000443 mT
  apparent b_z as share of true b_z 5.88 %
b_z = 0, anisotropy and lead present: A of sin2phi -3.3e-12 uV
anisotropy field 10 mT: change of sin2phi term -0.24 %
anisotropy field 10 mT: change of sin2phi cosphi term -1.52 %
full drive: change of sin2phi term -0.01 %
full drive: change of sin2phi cosphi term -0.00 %
peak in-plane precession angle at 45 deg 0.725 deg
spin mixing conductance 2.0e+19 m^-2; Hall angle times length 0.05 nm
spin-pumping voltage at 45 deg: S 0.0333 uV, A 0.00008 uV
oxide 300 nm, 1.4 W/(m K): Joule heating 1.03 K
thermal rms in-plane angle of uniform mode at 300 K 0.0250 deg
z torque kept by mirror normal to x: 1; normal to y: 0; twofold z: 0
all tests passed
```
